# Why the Double-Layer Capacitance Minimum Fades in Concentrated Electrolyte: verification in Python

```python
"""Result under test: series Stern and diffuse capacitances,
    1/C = 1/C_H + 1/C_D,  C_D = sqrt(sigma^2 + sigma0^2)/g,
make the minimum at zero charge deep in dilute and shallow in concentrated
1:1 electrolyte of point ions. If 1/C_H = 1/K - a*sigma, the minimum vanishes above
    n* = 1/(6 sqrt(3) e eps a).
Symbols: sigma electrode charge density, sigma0 = sqrt(8 eps kT n),
g = 2kT/e, n number density of each ion, eps permittivity,
C_H Stern capacitance, K its value at zero charge, a its tilt parameter,
E electrode potential measured from the potential of zero charge.
SI units internally; concentrations in mol/L.
"""
import numpy as np
from scipy.constants import e, k, N_A, epsilon_0
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq

temperature = 298.15
relative_permittivity = 78.5
eps = relative_permittivity * epsilon_0
kT = k * temperature
g = 2 * kT / e
stern = 0.25                       # F/m^2
tilt = 0.10 / stern / 0.05         # (m^2/F) per (C/m^2)
concentrations = [0.001, 0.01, 0.1, 1.0]
window = 0.2                       # V


def density(conc):
    return 1000 * N_A * conc


def debye_length(conc):
    return np.sqrt(eps * kT / (2 * e**2 * density(conc)))


def charge_scale(conc):
    return np.sqrt(8 * eps * kT * density(conc))


def electrode_potential(sigma, conc, c_stern=stern, a=0.0):
    inner = sigma / c_stern - a * sigma**2 / 2
    return inner + g * np.arcsinh(sigma / charge_scale(conc))


def charge_at(potential, conc, c_stern=stern):
    return brentq(lambda s: electrode_potential(s, conc, c_stern) - potential,
                  0.0, 100.0, xtol=1e-15, rtol=1e-14)


def series_capacitance(potential, conc, c_stern=stern):
    sigma = charge_at(potential, conc, c_stern)
    diffuse = np.sqrt(sigma**2 + charge_scale(conc)**2) / g
    return 1 / (1 / c_stern + 1 / diffuse)


def bvp_charge(reduced_potential, ratio):
    """Electrode charge from the ionic charge of a Poisson-Boltzmann solution.

    Lengths in Debye lengths, potentials in kT/e; ratio = (eps/lambda)/C_H.
    """
    x = np.linspace(0, 15, 301)
    start = reduced_potential / (1 + ratio) * np.exp(-x)
    sol = solve_bvp(lambda x, y: np.vstack((y[1], np.sinh(y[0]))),
                    lambda ya, yb: np.array(
                        [ya[0] - ratio * ya[1] - reduced_potential, yb[0]]),
                    x, np.vstack((start, -start)), tol=1e-8, max_nodes=20000)
    assert sol.success
    fine = np.linspace(0, 15, 6001)
    return simpson(np.sinh(sol.sol(fine)[0]), x=fine)


def bvp_capacitance(potential, conc, c_stern=stern):
    diffuse_zero = eps / debye_length(conc)
    ratio = diffuse_zero / c_stern
    y, step = potential * e / kT, 0.02
    slope = (bvp_charge(y + step, ratio) - bvp_charge(y - step, ratio)) / (2 * step)
    return slope * diffuse_zero


# Series law against the numerical Poisson-Boltzmann solution.
# Tolerance covers the finite-difference step in potential.
worst = 0.0
for conc in concentrations:
    for potential in (0.0, 0.1):
        numeric = bvp_capacitance(potential, conc)
        formula = series_capacitance(potential, conc)
        worst = max(worst, abs(numeric / formula - 1))
assert worst < 2e-4

# Control without Stern layer: for point ions the relative rise is the same
# when dilute and when concentrated, and equals cosh(E/g). Real ions have a
# size, so this fails in concentrated electrolyte at larger potentials: at
# 1 mol/L and 0.2 V it would need about 2400 mol/L of counterions at contact.
for conc in (0.001, 1.0):
    rise = bvp_capacitance(0.1, conc, np.inf) / bvp_capacitance(0.0, conc, np.inf)
    assert abs(rise / np.cosh(0.1 / g) - 1) < 2e-4

# Initial rise with potential: C(E)/C(0) - 1 = f^3/8 (eE/kT)^2.
share = {}
for conc in concentrations:
    share[conc] = stern / (stern + eps / debye_length(conc))
    y = 0.05
    rise = series_capacitance(y * kT / e, conc) / series_capacitance(0.0, conc) - 1
    assert abs(rise / (share[conc]**3 / 8 * y**2) - 1) < 2e-3

# Concentration at which the dip is half of the Stern plateau.
half_conc = stern**2 * kT / (2 * e**2 * eps) / (1000 * N_A)


def zero_charge_capacitance_numeric(conc):
    ds = 1e-6
    return 2 * ds / (electrode_potential(ds, conc) - electrode_potential(-ds, conc))


half_numeric = brentq(lambda c: zero_charge_capacitance_numeric(c) - stern / 2,
                      1e-4, 1.0)
assert abs(half_numeric / half_conc - 1) < 1e-5

# Charge-dependent Stern layer: scan the numerical slope of E(sigma).
vanish_conc = 1 / (6 * np.sqrt(3) * e * eps * tilt) / (1000 * N_A)
sigma_grid = np.linspace(-0.15, 0.15, 3001)
assert np.all(1 / stern - tilt * sigma_grid > 0)


def extrema(conc):
    """Lists of (charge, capacitance) at local minima and local maxima."""
    pot = electrode_potential(sigma_grid, conc, a=tilt)
    cap = 1 / np.gradient(pot, sigma_grid)[1:-1]
    s = sigma_grid[1:-1]
    mid, left, right = cap[1:-1], cap[:-2], cap[2:]
    low = np.where((mid < left) & (mid < right))[0] + 1
    high = np.where((mid > left) & (mid > right))[0] + 1
    return [(s[i], cap[i]) for i in low], [(s[i], cap[i]) for i in high]


below_min, below_max = extrema(0.98 * vanish_conc)
above_min, above_max = extrema(1.02 * vanish_conc)
assert len(below_min) == 1 and len(below_max) == 1
assert len(above_min) == 0 and len(above_max) == 0
merge_charge = -charge_scale(vanish_conc) / np.sqrt(2)
assert below_max[0][0] < merge_charge < below_min[0][0] < 0

# Worked example.
print(f"temperature = {temperature:.2f} K, relative permittivity = {relative_permittivity}")
print(f"g = 2kT/e = {g:.5f} V")
print(f"constant Stern capacitance = {100*stern:.1f} uF/cm^2")
print(f"largest relative deviation, series law vs PB solution = {worst:.1e}")
print(f"half-dip concentration = {half_conc:.4f} mol/L")
for conc in concentrations:
    c_zero = series_capacitance(0.0, conc)
    c_edge = series_capacitance(window, conc)
    s_edge = charge_at(window, conc)
    phi_edge = g * np.arcsinh(s_edge / charge_scale(conc))
    contact = conc * np.exp(phi_edge * e / kT)
    print(f"-- concentration {conc} mol/L, constant Stern layer")
    print(f"Debye length = {1e9*debye_length(conc):.3f} nm, "
          f"sigma0 = {100*charge_scale(conc):.3f} uC/cm^2")
    print(f"C_D0 = {100*eps/debye_length(conc):.2f} uF/cm^2, "
          f"C(0) = {100*c_zero:.2f} uF/cm^2")
    print(f"dip fraction f = {share[conc]:.4f}, f^3/8 = {share[conc]**3/8:.3e}")
    print(f"at E = {window} V: C = {100*c_edge:.2f} uF/cm^2, "
          f"rise over C(0) = {100*(c_edge/c_zero-1):.2f} %")
    print(f"at E = {window} V: sigma = {100*s_edge:.2f} uC/cm^2, "
          f"phi = {phi_edge:.4f} V")
    print(f"at E = {window} V: contact counterions = {contact:.2f} mol/L")
for conc in (0.001, 1.0):
    ratio = (series_capacitance(window, conc, np.inf)
             / series_capacitance(0.0, conc, np.inf))
    print(f"no Stern layer, point ions, {conc} mol/L: C({window} V)/C(0) = {ratio:.2f}")
print("-- charge-dependent Stern layer")
print(f"tilt a = {1e-4*tilt:.2e} cm^4/(uF uC)")
print(f"disappearance concentration = {vanish_conc:.4f} mol/L")
print(f"charge where extrema merge = {100*merge_charge:.2f} uC/cm^2")
for conc in concentrations:
    minima, maxima = extrema(conc)
    print(f"{conc} mol/L: number of local minima = {len(minima)}")
    if minima:
        (s_min, c_min), (s_max, c_max) = minima[0], maxima[0]
        print(f"  minimum: C = {100*c_min:.2f} uF/cm^2 at {100*s_min:.2f} uC/cm^2")
        print(f"  maximum: C = {100*c_max:.2f} uF/cm^2 at {100*s_max:.2f} uC/cm^2")
        print(f"  maximum above minimum by {100*(c_max/c_min-1):.2f} %")
print("all tests passed")
```

Output:

```
temperature = 298.15 K, relative permittivity = 78.5
g = 2kT/e = 0.05139 V
constant Stern capacitance = 25.0 uF/cm^2
largest relative deviation, series law vs PB solution = 7.2e-06
half-dip concentration = 0.0120 mol/L
-- concentration 0.001 mol/L, constant Stern layer
Debye length = 9.620 nm, sigma0 = 0.371 uC/cm^2
C_D0 = 7.23 uF/cm^2, C(0) = 5.61 uF/cm^2
dip fraction f = 0.7758, f^3/8 = 5.836e-02
at E = 0.2 V: C = 15.21 uF/cm^2, rise over C(0) = 171.33 %
at E = 0.2 V: sigma = 1.96 uC/cm^2, phi = 0.1216 V
at E = 0.2 V: contact counterions = 0.11 mol/L
-- concentration 0.01 mol/L, constant Stern layer
Debye length = 3.042 nm, sigma0 = 1.174 uC/cm^2
C_D0 = 22.85 uF/cm^2, C(0) = 11.94 uF/cm^2
dip fraction f = 0.5225, f^3/8 = 1.783e-02
at E = 0.2 V: C = 17.72 uF/cm^2, rise over C(0) = 48.44 %
at E = 0.2 V: sigma = 2.90 uC/cm^2, phi = 0.0840 V
at E = 0.2 V: contact counterions = 0.26 mol/L
-- concentration 0.1 mol/L, constant Stern layer
Debye length = 0.962 nm, sigma0 = 3.713 uC/cm^2
C_D0 = 72.25 uF/cm^2, C(0) = 18.57 uF/cm^2
dip fraction f = 0.2571, f^3/8 = 2.123e-03
at E = 0.2 V: C = 20.15 uF/cm^2, rise over C(0) = 8.50 %
at E = 0.2 V: sigma = 3.84 uC/cm^2, phi = 0.0465 V
at E = 0.2 V: contact counterions = 0.61 mol/L
-- concentration 1.0 mol/L, constant Stern layer
Debye length = 0.304 nm, sigma0 = 11.741 uC/cm^2
C_D0 = 228.48 uF/cm^2, C(0) = 22.53 uF/cm^2
dip fraction f = 0.0986, f^3/8 = 1.199e-04
at E = 0.2 V: C = 22.68 uF/cm^2, rise over C(0) = 0.66 %
at E = 0.2 V: sigma = 4.52 uC/cm^2, phi = 0.0193 V
at E = 0.2 V: contact counterions = 2.12 mol/L
no Stern layer, point ions, 0.001 mol/L: C(0.2 V)/C(0) = 24.52
no Stern layer, point ions, 1.0 mol/L: C(0.2 V)/C(0) = 24.52
-- charge-dependent Stern layer
tilt a = 8.00e-04 cm^4/(uF uC)
disappearance concentration = 0.1794 mol/L
charge where extrema merge = -3.52 uC/cm^2
0.001 mol/L: number of local minima = 1
  minimum: C = 5.61 uF/cm^2 at 0.00 uC/cm^2
  maximum: C = 18.93 uF/cm^2 at -8.00 uC/cm^2
  maximum above minimum by 237.75 %
0.01 mol/L: number of local minima = 1
  minimum: C = 11.94 uF/cm^2 at -0.03 uC/cm^2
  maximum: C = 18.96 uF/cm^2 at -7.88 uC/cm^2
  maximum above minimum by 58.81 %
0.1 mol/L: number of local minima = 1
  minimum: C = 18.46 uF/cm^2 at -0.86 uC/cm^2
  maximum: C = 19.21 uF/cm^2 at -6.48 uC/cm^2
  maximum above minimum by 4.05 %
1.0 mol/L: number of local minima = 0
all tests passed
```
